# Square-root plateau of interface states before hydrogen escapes

## The decision

A reaction–diffusion simulation of bias temperature instability needs a hydrogen concentration at the silicon–oxide interface. Before running it, one must decide whether the thickness of the first hydrogen cell is a physical parameter or a grid width to be refined away. If neutral atomic hydrogen is held for a while in a real interfacial layer, and only a small fraction of nearly identical bonds is broken, the interface-state density settles at a value proportional to the square root of the layer thickness. If no such layer exists, a coarse first cell can imitate this plateau, and the result then depends on the grid.

## Model and conventions

The interface holds $N_0$ passivated Si–H bonds per area, all alike. Under stress each intact bond breaks at rate $k_F$, leaving one interface state and one neutral hydrogen atom. Let $N$ be the density of broken bonds and $H$ the volume concentration of atoms. An atom at the interface repassivates a broken bond with coefficient $k_R$ (cm³/s). The interface lies at $x=0$, so

$$\frac{dN}{dt}=k_F(N_0-N)-k_R N H(0). \tag{1}$$

The second term is a mean-field rate: it neglects correlations between individual atoms and bonds.

The atoms enter a layer of thickness $d$. At first the layer is closed and well mixed. It starts without free hydrogen or broken bonds, and atoms do not pair into H₂. Each broken bond then corresponds to one free atom in the layer, so the two numbers per area are equal:

$$N=dH,\qquad H(0)=H=\frac{N}{d}. \tag{2}$$

Inserting this in (1) gives

$$\frac{dN}{dt}=k_F(N_0-N)-\frac{k_R}{d}N^2. \tag{3}$$

The repassivation rate is quadratic because breaking bonds supplies both reaction partners. This is the origin of the square root.

## The plateau

Set $dN/dt=0$ and define $K=k_F/k_R$, a concentration. Multiplying (3) by $d/k_R$ gives

$$N^2=Kd(N_0-N)\quad\Longrightarrow\quad N^2+KdN-KdN_0=0.$$

The product of the roots is $-KdN_0<0$, so one root is positive:

$$N_+=\frac{-Kd+\sqrt{K^2d^2+4KdN_0}}{2}
=\frac{2KdN_0}{Kd+\sqrt{K^2d^2+4KdN_0}}. \tag{4}$$

The second form follows on multiplying numerator and denominator by $Kd+\sqrt{K^2d^2+4KdN_0}$. It avoids subtracting nearly equal numbers when $Kd$ is large and is the one to implement.

With $\varepsilon=Kd/N_0$, equation (4) becomes

$$N_+=\sqrt{KN_0d}\left(\sqrt{1+\frac{\varepsilon}{4}}-\frac{\sqrt\varepsilon}{2}\right).$$

For $\varepsilon\ll1$ the bracket tends to one:

$$\boxed{N_+\simeq\sqrt{\frac{k_FN_0d}{k_R}}}\qquad (Kd\ll N_0). \tag{5}$$

The leading relative correction is $-\sqrt\varepsilon/2$. In the opposite limit, $\varepsilon\gg1$, the balance gives $N_0-N_+=N_+^2/(Kd)\simeq N_0/\varepsilon$. Nearly all bonds are broken and thickness hardly matters.

The local thickness exponent covers the range between these limits. Take the logarithm of the balance and differentiate at fixed $K$ and $N_0$:

$$2\,d\ln N_+=d\ln d-\frac{N_+}{N_0-N_+}\,d\ln N_+.$$

With $\theta=N_+/N_0$, collecting terms gives

$$g\equiv\frac{d\ln N_+}{d\ln d}
=\frac{1}{2+\theta/(1-\theta)}=\frac{1-\theta}{2-\theta}. \tag{6}$$

## When the plateau starts

Write the negative root as $-M$. Then $N_+M=KdN_0$, and (3) factors as

$$\frac{dN}{dt}=\frac{k_R}{d}(N_+-N)(N+M).$$

The right side is positive below $N_+$ and negative above it, so the plateau is stable. To integrate, use

$$\frac{1}{(N_+-N)(N+M)}=\frac{1}{N_++M}\left[\frac{1}{N_+-N}+\frac{1}{N+M}\right].$$

With $N(0)=0$,

$$\ln\frac{N+M}{N_+-N}-\ln\frac{M}{N_+}=\frac{t}{\tau},\qquad
\frac1\tau=\frac{k_R}{d}(N_++M).$$

Since $N_++M=\sqrt{K^2d^2+4KdN_0}$,

$$\frac1\tau=\sqrt{k_F^2+\frac{4k_Fk_RN_0}{d}}. \tag{7}$$

Exponentiating gives $(N_+-N)/(N+M)=(N_+/M)e^{-t/\tau}$. Solving for $N$,

$$N(t)=N_+\frac{1-e^{-t/\tau}}{1+(N_+/M)e^{-t/\tau}}. \tag{8}$$

The plateau requires $t\gg\tau$.

## When escape ends it

Let atoms leave the outer edge at rate $vH$ per area, with no return. If $E$ is the escaped number per area, then $N=dH+E$ and $dE/dt=vH$. For escape slow compared with reaction, (1) remains nearly balanced, so $H=K(N_0-N)/N$ and $dH/dN=-KN_0/N^2$. Differentiating $N-dH=E$ gives

$$\left(1+\frac{KdN_0}{N^2}\right)\frac{dN}{dt}=vH.$$

At the plateau $H=N_+/d$. The balance also gives $Kd/N_+^2=1/(N_0-N_+)$, so the second term in the bracket is $1/(1-\theta)$. Therefore

$$\frac{d\ln N}{dt}=\frac{v/d}{1+1/(1-\theta)}=g\,\frac vd. \tag{9}$$

Escape raises $N$ because lost atoms can no longer repassivate bonds. The plateau is thus a window, $\tau\ll t\ll d/v$.

For larger losses with $\theta\ll1$, put $x=N/N_+$, $N_+^2\simeq KdN_0$ and $H\simeq KN_0/N$. The same equation becomes

$$\left(x+\frac1x\right)\frac{dx}{dt}=\frac vd
\quad\Longrightarrow\quad \frac{x^2-1}{2}+\ln x=\frac{vt}{d}, \tag{10}$$

where the initial filling time is neglected. For $t\gg d/v$ this gives $N\simeq\sqrt{2vKN_0t}$, while $N\ll N_0$. The layer thickness has then dropped out.

## Mixing and the first grid cell

Vertical mixing takes about $d^2/D$, where $D$ is the diffusivity in the layer. Equation (8) needs $d^2/D\ll\tau$, and a nearly uniform layer during escape needs $vd/D\ll1$. Slow mixing in a closed layer delays the plateau without moving it: the steady state has no flux, so neutral hydrogen is uniform. Lateral mixing over the spacing $N_+^{-1/2}$ between broken bonds takes about $1/(N_+D)$ and should also be short compared with $\tau$.

A uniform half-space has no separate escape time. Crossing a depth $d$ and leaving it both take about $d^2/D$. Once reaction is balanced, hydrogen occupies a depth of order $\sqrt{Dt}$, so $H(0)\sim N/\sqrt{Dt}$ and

$$N^2\sim KN_0\sqrt{Dt}\quad\Longrightarrow\quad N\propto t^{1/4}\qquad(N\ll N_0).$$

This is slow growth, not a plateau.

A first grid cell of width $w$ is well mixed by construction and loses atoms to its neighbour with velocity about $D/w$. While the neighbour is still nearly empty, so that few atoms return, the cell therefore obeys the layer equations with $d\to w$ and $v\to D/w$. A false plateau $\sqrt{KN_0w}$ appears if $\tau(w)\ll w^2/D$. In a uniform medium, $w$ should be reduced until $w^2/D\ll\tau(w)$, and the result checked for grid dependence. With the reaction parameters of the example below, $D=10^{-17}$ cm²/s and uniform 1 nm cells, the density stays within 4% of $\sqrt{KN_0w}=10^{11}$ cm⁻² from 3 to 100 s, while the converged half-space density rises from 0.27 to $0.65\times10^{11}$ cm⁻². The error shrinks only about linearly with $w$: for $D=10^{-14}$ cm²/s it peaks near 7%, 1.5% and 0.3% when $w^2/(D\tau)$ is 1, 0.1 and 0.01. In a real confining layer, $d$ stays fixed while the cells inside it are refined.

## Worked example

Consider a p-channel silicon transistor with a 2 nm SiO₂ gate oxide, under negative gate stress at 398 K (125 °C). The model parameters are $N_0=5\times10^{12}$ cm⁻², $d=1$ nm $=10^{-7}$ cm, $k_F=0.02$ s⁻¹ and $k_R=10^{-18}$ cm³/s. Thus $K=2\times10^{16}$ cm⁻³ and

$$\sqrt{KN_0d}=\sqrt{(2\times10^{16})(5\times10^{12})(10^{-7})}
=1.0\times10^{11}\ \text{cm}^{-2}.$$

Here $\varepsilon=4\times10^{-4}$, so the leading correction is $-1\%$. Equation (4) gives $N_+=9.90\times10^{10}$ cm⁻², with $\theta=0.0198$ and $g=0.495$. The layer contains $H=9.9\times10^{17}$ cm⁻³. If every interface state holds one positive charge $q$, the threshold shift has magnitude

$$|\Delta V_T|=\frac{qN_+}{3.9\,\epsilon_0/(2\ \text{nm})}=9.2\ \text{mV}.$$

Equation (7) gives $\tau=0.50$ s. With the assumed $D=10^{-9}$ cm²/s and $v=10^{-10}$ cm/s, vertical mixing takes $10^{-5}$ s, lateral mixing 0.01 s and escape 1000 s. The window is therefore roughly several seconds to some tens of seconds. At 10 s, (9) predicts an upward drift of $0.495\times10/1000=0.5\%$.

A diffusion–reaction simulation that resolves the layer gives these settled densities, with all parameters except $d$ fixed. The 4 nm entry only tests the scaling, since such a layer would not fit in the 2 nm oxide:

| $d$ (nm) | $N$ (10¹¹ cm⁻²) |
|---:|---:|
| 0.5 | 0.702 |
| 1 | 0.990 |
| 2 | 1.394 |
| 4 | 1.960 |

The overall exponent is 0.494, slightly below one half because of saturation. At $d=1$ nm the simulated density reaches $4.60\times10^{10}$ cm⁻² at 0.5 s and $9.55\times10^{10}$ cm⁻² at 2 s.

With escape included, the simulated drift between 10 and 20 s is $4.915\times10^{-4}$ s⁻¹, against $4.95\times10^{-4}$ s⁻¹ from (9). Equation (10) explains the difference. It gives $d\ln x/dt=(v/d)/(1+x^2)$, and $x$ is already about 1.007 midway through the interval, which lowers the rate by about 0.7%. At $t=d/v$ the simulation gives $x=1.479$. The left side of (10) is then 0.986 instead of 1, a difference comparable with the neglected $\theta$.

Removing the barrier and continuing the same diffusivity into a half-space destroys the plateau. The density crosses $N_+$ with time exponent 0.99 and reaches $8.7\times10^{11}$ cm⁻² at 10 s. With $D=10^{-14}$ cm²/s instead, the last exponent in a run to 1000 s is 0.238, close to the diffusive value 1/4.

The confining barrier is substantial. Without it, the escape velocity would be of order $D/a$ for a hop length $a=0.3$ nm. A Boltzmann factor that reduces this to $v$ requires

$$kT\ln\frac{D}{av}=0.67\ \text{eV}$$

in addition to the hopping barrier inside the layer, assuming equal prefactors.

## Effects that change the law

**Pairing.** Let H₂ form irreversibly at rate $k_2H^2$ per volume. Each event removes two atoms, so the loss per area is $2k_2H^2d$. This replaces $vH$ in the escape calculation, and the initial drift is

$$\frac{d\ln N}{dt}=2g k_2H.$$

Keeping it below 1% in 10 s requires $k_2<1.0\times10^{-21}$ cm³/s.

For comparison, the steady profile around an absorbing sphere of radius $a$ is $H(1-a/r)$. With relative diffusivity $2D$, the capture rate per atom is $4\pi(2D)aH$. Counting each pair once gives $k_2=4\pi Da=3.8\times10^{-16}$ cm³/s. This bulk estimate is rough in a layer thinner than the spacing between atoms. With it, the simulated density at 10 s is $7.8\times10^{11}$ cm⁻², about eight times $N_+$. The example therefore needs pairing suppressed by a barrier of about 0.44 eV, or by an equivalent restriction.

If pairing is reversible and H₂ dominates, write $[\mathrm H_2]=H^2/Q$. For $N\ll N_0$, $H\simeq KN_0/N$, and atom conservation gives

$$N\simeq2d[\mathrm H_2]=\frac{2dK^2N_0^2}{QN^2}
\quad\Longrightarrow\quad N=\left(\frac{2dK^2N_0^2}{Q}\right)^{1/3}.$$

The thickness exponent is then 1/3. A kinetic calculation in scaled units, with $N_0=k_R=1$ and $K=Q=10^{-6}$, gives 0.331 when $d$ is doubled from 1 to 2.

**Initial hydrogen.** With initial concentration $H_0$, the balance is $N(H_0+N/d)=K(N_0-N)$, or

$$N^2+(K+H_0)dN-KdN_0=0.$$

For $H_0=10^{17}$ cm⁻³ the plateau falls by 5%, to $9.4\times10^{10}$ cm⁻². If $(K+H_0)^2d\gg4KN_0$, the quadratic term is negligible and $N\simeq KN_0/(K+H_0)$, independent of $d$.

**Charge.** A negative gate pulls positive hydrogen away from the interface. For an energy drop $u\,kT$ across the layer, equilibrium gives $H(x)=H(0)e^{ux/d}$. Integration yields

$$N=H(0)\,d\,\frac{e^u-1}{u},$$

so the effective thickness $d(e^u-1)/u$ replaces $d$ in (4). At a fixed field of 6 MV/cm, $u=17.5$ and the balanced density is $4.99\times10^{12}$ cm⁻², nearly every bond. The square-root result (5) therefore requires neutral hydrogen here. Reaching this charged balance takes several times $1/k_F=50$ s, and the estimate ignores the field of the released charge itself, about 2.3 MV/cm at this density. Including that space charge lowers the broken fraction from 0.999 to roughly 0.98 if the gate voltage is held fixed, or to about 0.86 if the field on the gate side is held fixed. Either value is still far from the square-root regime.

**Unequal bonds.** Suppose bond energies have a Gaussian spread of 0.1 eV, entering through $K_i=Ke^{-\Delta E_i/kT}$ with the median $K$ fixed. Each bond balances at broken probability $K_i/(K_i+H)$, so

$$N=N_0\left\langle\frac{K_i}{K_i+N/d}\right\rangle.$$

The solution is $3.4\times10^{11}$ cm⁻² with thickness exponent 0.36. Weak bonds saturate while strong ones remain mostly intact. The square root returns when $K_i\ll H$ for all bonds that contribute appreciably. These are settled values. If the spread lies in the repassivation coefficient rather than in the breaking rate, weak bonds still break only at rate $k_F$. Settling then takes several times $1/k_F=50$ s, and no plateau forms within the window of the example.

**Small gates.** For $n$ broken bonds among $n_0$ in area $A$, breaking has rate $k_F(n_0-n)$ and repassivation $k_Rn^2/(Ad)$. Equating forward and reverse probability flow gives, for large $n$, a stationary weight $W$ with

$$\frac{d\ln W}{dn}\simeq\ln\frac{KAd(n_0-n)}{n^2},\qquad
-\frac{d^2\ln W}{dn^2}\simeq\frac1{n_0-n}+\frac2n.$$

The inverse curvature is the variance, $n(1-\theta)/(2-\theta)=gn$. A 100 nm square has a mean of 9.7 broken bonds and a standard deviation of 2.2. The mean lies slightly below the mean-field value 9.9. At any instant one such device can differ visibly from the plateau, but in this model the deviation fluctuates in time with a correlation time of about $\tau$ and averages out over longer intervals.

## Use for a real transistor

The bond density, oxide thickness and millivolt-scale shift lie in a plausible range for p-channel silicon devices, in rough terms. The layer diffusivity, escape velocity and reaction coefficients are assumptions, not measured properties of a particular oxide. The barriers against escape and pairing are likewise requirements of the example; nothing here shows that a real interface provides them. Real interfaces have a spread of bond energies; the 0.1 eV spread above raises the settled density by a factor of 3.4 and the corresponding shift to about 31 mV. Measured shifts can also contain charge trapped in the oxide, which this model omits, and measured stress curves usually keep growing as a slow power law of time rather than flattening. A flat section in measured data would therefore not by itself establish this mechanism.

Equation (5) is suitable for an implementation when hydrogen is neutral and atomic, a physical barrier confines it, pairing is negligible, initial hydrogen is scarce, bonds are nearly alike, $Kd\ll N_0$, the layer mixes quickly, and $\tau\ll t\ll d/v$. Otherwise the corresponding balance above, or the time-dependent equations, should be solved. The main simulated values of the worked example are listed in the numerical output.

## Values computed for the example and the checks

```
Bond density N0: 5e+12 cm^-2
Layer thickness d: 1 nm
Breaking rate kF: 0.02 s^-1
Repassivation coefficient kR: 1e-18 cm^3/s
K = kF/kR: 2e+16 cm^-3
Layer diffusivity D: 1e-09 cm^2/s
Escape velocity v: 1e-10 cm/s
Temperature: 398.15 K
Thermal energy kT: 0.03431 eV
Kd/N0: 0.0004
Square-root plateau: 1e+11 cm^-2
Full plateau N+: 9.9e+10 cm^-2
Broken fraction theta: 0.0198
Local exponent g: 0.495
Hydrogen concentration at plateau: 9.9e+17 cm^-3
Reaction time tau: 0.5 s
Mixing time d^2/D: 1e-05 s
Lateral mixing time 1/(N+ D): 0.0101 s
Escape time d/v: 1000 s
Mixing ratio vd/D: 1e-08
Simulated plateau at d = 0.5 nm: 7.021e+10 cm^-2
Simulated plateau at d = 1 nm: 9.9e+10 cm^-2
Simulated plateau at d = 2 nm: 1.394e+11 cm^-2
Simulated plateau at d = 4 nm: 1.96e+11 cm^-2
Simulated exponent, 0.5 to 4 nm: 0.4938
Simulated N at 0.1 s: 9.957e+09 cm^-2
Simulated N at 0.5 s: 4.6e+10 cm^-2
Simulated N at 1 s: 7.558e+10 cm^-2
Simulated N at 2 s: 9.548e+10 cm^-2
Simulated escape drift of ln N: 0.0004915 s^-1
Formula escape drift g v/d: 0.000495 s^-1
N/N+ at t = d/v: 1.479
Oxide thickness: 2 nm
Threshold shift magnitude: 9.187 mV
N at 10 s, uniform medium without barrier: 8.723e+11 cm^-2
Time exponent as it crosses N+: 0.9881
Last exponent, uniform medium D=1e-14 cm^2/s: 0.2376
Escape barrier needed, hop length 0.3 nm: 0.67 eV
Initial hydrogen in test: 1e+17 cm^-3
Plateau with initial hydrogen: 9.418e+10 cm^-2
Bond-energy spread: 0.1 eV
Plateau with bond-energy spread: 3.359e+11 cm^-2
Thickness exponent with spread: 0.3581
Mean broken bonds, 100 nm square: 9.652
Standard deviation, 100 nm square: 2.215
Oxide field: 6 MV/cm
Energy drop over layer / kT: 17.49
Plateau if hydrogen is charged +e: 4.994e+12 cm^-2
Capture ratio kR/(2 pi D a), a = 0.3 nm: 0.005305
Collision-limited pairing coefficient: 3.77e-16 cm^3/s
N at 10 s with collision-limited pairing: 7.841e+11 cm^-2
Pairing limit for 1 % drift in 10 s: 1.02e-21 cm^3/s
Pairing barrier needed: 0.44 eV
Thickness exponent with dominant H2: 0.331
```
